**Resonant tunnelling current: eigenstate rates against a dephased density matrix**

The program compares two currents per electron through an injection barrier: $2W^2t_p/(1+D^2t_p^2+4W^2t\,t_p)$ from the density matrix, and the same expression without the "1" from eigenstate populations. Here $W$ is the coupling and $D$ the detuning, both divided by $\hbar$; $t$ is the upper-level lifetime and $t_p$ the coherence time. It asserts both laws against numerical steady states for 60 random parameter sets, and asserts that the barrier current vanishes when coherences between eigenstates are removed. It also asserts the mean transit time by time integration, the half widths by root finding, and the finite-difference splitting of a symmetric double well against exact interface matching. For a biased GaAs/AlGaAs double well, the output shows a resonant rate-model current of 1200 A/cm² at every thickness, while the density-matrix current falls from 1140 A/cm² at 4 nm to 12 A/cm² at 12 nm. At 10 nm the eigenstates are shared equally between the two sides, yet the rate model is too large by a factor of 16. The last lines give convergence shifts and estimates of neglected effects.

## Numerical check

```python
"""Resonant tunnelling through the injection barrier of a quantum cascade laser.

Result under test (current per electron, J/(e N)):
  density matrix : 2 W^2 tp / (1 + D^2 tp^2 + 4 W^2 t tp)
  eigenstate rate model with the same scattering, coherences dropped:
                   2 W^2 tp / (    D^2 tp^2 + 4 W^2 t tp)
At resonance the second is 1/(2 t) for any barrier; the first falls as W^2
when the barrier is thick.
  W  : coupling / hbar (splitting at resonance is 2 hbar W), 1/ps
  D  : detuning / hbar, 1/ps
  t  : lifetime of the upper level, ps;  T2 : pure dephasing time, ps
  tp : coherence time, 1/tp = 1/(2 t) + 1/T2
Localised basis order: injector level, upper level.
Energies in eV and lengths in nm in the effective-mass part.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

HBAR = sc.hbar / sc.e * 1e15                      # meV ps
KIN = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18     # eV nm^2

# ---------- two-level transport ----------
P_UP = np.diag([0.0, 1.0])
ONE = np.eye(2)


def coherence_time(t, T2):
    return 1 / (1 / (2 * t) + 1 / T2)


def hamiltonian(W, D):
    return np.array([[D / 2, W], [W, -D / 2]])


def jumps(t, T2):
    recycle = np.array([[0.0, 1.0], [0.0, 0.0]]) / np.sqrt(t)
    dephase = np.diag([1.0, -1.0]) * np.sqrt(0.5 / T2)
    return [recycle, dephase]


def liouvillian(W, D, t, T2):
    H = hamiltonian(W, D)
    G = -1j * (np.kron(H, ONE) - np.kron(ONE, H.T))
    for A in jumps(t, T2):
        AA = A.T @ A
        G = G + np.kron(A, A) - 0.5 * (np.kron(AA, ONE) + np.kron(ONE, AA.T))
    return G


def steady_density_matrix(W, D, t, T2):
    G = liouvillian(W, D, t, T2)
    G[0] = [1, 0, 0, 1]                           # unit trace
    return np.linalg.solve(G, np.array([1, 0, 0, 0], complex)).reshape(2, 2)


def current_dm(W, D, t, T2):
    return steady_density_matrix(W, D, t, T2)[1, 1].real / t


def rate_matrix(W, D, t, T2):
    v = np.linalg.eigh(hamiltonian(W, D))[1]
    R = sum((v.T @ A @ v)**2 for A in jumps(t, T2))
    return R - np.diag(R.sum(axis=0)), v


def current_rates(W, D, t, T2, extra=None):
    M, v = rate_matrix(W, D, t, T2)
    if extra is not None:                         # further intra-doublet rates
        M = M + extra - np.diag(extra.sum(axis=0))
    M = M.copy()
    M[0] = 1
    P = np.linalg.solve(M, np.array([1.0, 0.0]))
    return P @ v[1]**2 / t


def law(W, D, t, T2, one):
    tp = coherence_time(t, T2)
    return 2 * W**2 * tp / (one + (D * tp)**2 + 4 * W**2 * t * tp)


rng = np.random.default_rng(4)
worst_dm = worst_sc = 0.0
for _ in range(60):
    W, t, T2 = 10**rng.uniform(-1.3, 1, 3)
    D = rng.normal() * 4
    jd, js = current_dm(W, D, t, T2), current_rates(W, D, t, T2)
    worst_dm = max(worst_dm, abs(jd / law(W, D, t, T2, 1) - 1))
    worst_sc = max(worst_sc, abs(js / law(W, D, t, T2, 0) - 1))
    # the rate model is the full generator with eigenbasis coherences removed
    M, v = rate_matrix(W, D, t, T2)
    pops = np.array([np.kron(v[:, a], v[:, a]) for a in range(2)])
    assert np.allclose(pops @ liouvillian(W, D, t, T2) @ pops.T, M, atol=1e-9)
    # barrier current is carried only by coherence between eigenstates
    H = hamiltonian(W, D)
    barrier_current = 1j * (H @ P_UP - P_UP @ H)
    rho = steady_density_matrix(W, D, t, T2)
    assert abs(np.trace(barrier_current @ rho) - jd) < 1e-8 * max(1, jd)
    diagonal_part = v @ np.diag(np.diag(v.T @ rho @ v)) @ v.T
    assert abs(np.trace(barrier_current @ diagonal_part)) < 1e-10
    # at resonance no redistribution inside the doublet changes the rate model
    extra = np.array([[0, rng.uniform(0, 5)], [rng.uniform(0, 5), 0]])
    assert abs(current_rates(W, 0, t, T2, extra) * 2 * t - 1) < 1e-9
assert worst_dm < 1e-7 and worst_sc < 1e-7

# ---------- biased double well, one-band effective mass ----------
M_WELL, M_BAR, V0 = 0.067, 0.079, 0.130
L_INJ, L_UP = 15.0, 9.0


def levels(b, F, wells=(L_INJ, L_UP), h=0.1, outer=12.0, mb=M_BAR, v0=V0,
           count=2, vectors=False):
    """Lowest levels; F in V/nm; energy zero: well bottom at barrier centre."""
    parts = [(outer, 1), (wells[0], 0), (b, 1), (wells[1], 0), (outer, 1)]
    cell = np.concatenate([np.full(round(w / h), k) for w, k in parts])
    z = h * np.arange(1, len(cell)) - (outer + wells[0] + b / 2)
    inv_m = np.where(cell == 1, 1 / mb, 1 / M_WELL)
    V = v0 * 0.5 * (cell[:-1] + cell[1:]) - F * z
    diag = KIN / h**2 * (inv_m[:-1] + inv_m[1:]) + V
    off = -KIN / h**2 * inv_m[1:-1]
    out = eigh_tridiagonal(diag, off, eigvals_only=not vectors, select='i',
                           select_range=(0, count - 1))
    return (z, *out) if vectors else out


def resonance(b, **kw):
    """Aligning field (V/nm) and minimum splitting (eV)."""
    r = minimize_scalar(lambda F: np.diff(levels(b, F, **kw))[0],
                        bounds=(0.3e-3, 2.5e-3), method='bounded',
                        options={'xatol': 1e-8})
    assert 0.35e-3 < r.x < 2.4e-3
    return r.x, r.fun


def matched_level(width, b, odd):
    """Symmetric unbiased pair of wells from exact interface matching."""
    def f(E):
        k = np.sqrt(M_WELL * E / KIN)
        q = np.sqrt(M_BAR * (V0 - E) / KIN)
        ratio = (q / M_BAR) / (k / M_WELL)
        inner = np.tanh(q * b / 2)
        inner = 1 / inner if odd else inner
        return k * width - np.arctan(ratio * inner) - np.arctan(ratio)
    return brentq(f, 1e-5, 0.9 * V0, xtol=1e-14)


exact_split = matched_level(10, 5, True) - matched_level(10, 5, False)
mesh_split = np.diff(levels(5.0, 0.0, wells=(10.0, 10.0)))[0]
assert abs(mesh_split / exact_split - 1) < 5e-3

# ---------- worked example ----------
TAU, T2S, N_S, T_EL = 2.0, 0.4, 3e10, 100.0       # ps, ps, cm^-2, K
TP = coherence_time(TAU, T2S)
UNIT = sc.e * N_S * 1e12                          # A/cm^2 per (1/ps)
KT = sc.k * T_EL / sc.e * 1e3                     # meV
widths = [4.0, 5.0, 6.0, 7.0, 8.0, 10.0, 12.0]
res = {b: resonance(b) for b in widths}


def coupling(split_eV):
    return split_eV * 1e3 / (2 * HBAR)


print(f"Barrier height {V0*1e3:.0f} meV; masses {M_WELL}, {M_BAR} m0")
print(f"Wells: injector {L_INJ} nm, upper level {L_UP} nm")
print(f"tau {TAU} ps, T2* {T2S} ps, coherence time {TP:.4f} ps")
print(f"Sheet density {N_S:.1e} cm^-2, electron temperature {T_EL:.0f} K")
print("b nm | field kV/cm | splitting meV | 4W^2 t tp | J rate | J DM A/cm2")
j_sc, j_dm = [], []
for b in widths:
    F, s = res[b]
    W = coupling(s)
    j_sc.append(UNIT * current_rates(W, 0, TAU, T2S))
    j_dm.append(UNIT * current_dm(W, 0, TAU, T2S))
    print(f"{b:4.0f} | {F*1e4:6.2f} | {s*1e3:7.4f} | {4*W*W*TAU*TP:8.4f} | "
          f"{j_sc[-1]:7.1f} | {j_dm[-1]:7.1f}")
assert np.ptp(j_sc) < 1e-6 * j_sc[0]
assert all(np.diff(j_dm) < 0) and j_dm[-1] < 0.2 * j_dm[0]

spline = CubicSpline(widths, np.log([res[b][1] for b in widths]))
b_half = brentq(lambda b: 4 * coupling(np.exp(spline(b)))**2 * TAU * TP - 1,
                4, 12)
W_near = coupling(resonance(round(b_half, 1))[1])
assert abs(current_dm(W_near, 0, TAU, T2S) * 2 * TAU - 0.5) < 0.02
print(f"Barrier at which J DM is half of J rate: {b_half:.2f} nm")

B = 10.0
F, s = res[B]
W = coupling(s)
z, E, psi = levels(B, F, count=3, vectors=True)
weights = (psi[z > 0, :2]**2).sum(axis=0)
assert np.all(abs(weights - 0.5) < 0.02)          # truly delocalised
E_mean = E[:2].mean()
slope = np.log(res[8.0][1] / res[12.0][1]) / 4
kappa = np.sqrt(M_BAR * (V0 - E_mean) / KIN)
assert abs(slope / kappa - 1) < 0.05
print(f"--- barrier {B:.0f} nm ---")
print(f"Eigenstate weights on upper-level side: {weights[0]:.3f}, "
      f"{weights[1]:.3f}")
print(f"W = {W:.4f} 1/ps; 2 W tp = {2*W*TP:.4f}")
print(f"Decay of splitting, 8 to 12 nm: {slope:.4f} 1/nm; "
      f"kappa {kappa:.4f} 1/nm")
jd, js = current_dm(W, 0, TAU, T2S), current_rates(W, 0, TAU, T2S)
print(f"Upper-level share: rate model {js*TAU:.4f}, DM {jd*TAU:.4f}")
print(f"J rate / J DM = {js/jd:.3f}")

# mean time from injector level to exit, by integration without refilling
recycle = jumps(TAU, T2S)[0]
G0 = liouvillian(W, 0, TAU, T2S) - np.kron(recycle, recycle)
T_formula = 2 * TAU + 1 / (2 * W**2 * TP)
sol = solve_ivp(lambda x, y: np.append(G0 @ y[:4], y[0] + y[3]),
                (0, 40 * T_formula), np.array([1, 0, 0, 0, 0], complex),
                method='DOP853', rtol=1e-8, atol=1e-11)
T_transit = sol.y[4, -1].real
assert sol.success and abs(T_transit / T_formula - 1) < 1e-5
assert abs(T_transit * jd - 1) < 1e-5
print(f"Mean transit time: DM {T_transit:.2f} ps, rate model {1/js:.2f} ps")
print(f"Tunnelling part 1/(2 W^2 tp) = {1/(2*W*W*TP):.2f} ps")


def half_width(current):
    peak = current(W, 0, TAU, T2S)
    return brentq(lambda D: current(W, D, TAU, T2S) - peak / 2, 1e-6, 100)


hw_sc, hw_dm = half_width(current_rates), half_width(current_dm)
assert abs(hw_sc / (2 * W * np.sqrt(TAU / TP)) - 1) < 1e-6
assert abs(hw_dm * TP / np.sqrt(1 + 4 * W**2 * TAU * TP) - 1) < 1e-6
print(f"Half width at half maximum: rate {hw_sc*HBAR:.3f} meV, "
      f"DM {hw_dm*HBAR:.3f} meV")
D_far = 10 / HBAR
far = [UNIT * f(W, D_far, TAU, T2S) for f in (current_rates, current_dm)]
assert abs(far[0] / far[1] - 1) < 0.1
print(f"J at 10 meV detuning: rate {far[0]:.3f}, DM {far[1]:.3f} A/cm2")

print("--- convergence of the 10 nm splitting ---")
fine, wide = resonance(B, h=0.05)[1], resonance(B, outer=15.0)[1]
assert abs(fine / s - 1) < 0.01 and abs(wide / s - 1) < 0.01
print(f"Mesh 0.1 to 0.05 nm: {100*(fine/s-1):+.3f} %")
print(f"Outer barriers 12 to 15 nm: {100*(wide/s-1):+.4f} %")

print("--- neglected effects, 10 nm barrier ---")
GAP_BAR = 1.6                                     # eV, rough barrier gap


def dm_change(**kw):
    W_new = coupling(resonance(B, **kw)[1])
    return 100 * (current_dm(W_new, 0, TAU, T2S) / jd - 1)


mb_np = M_BAR * (1 - (V0 - E_mean) / GAP_BAR)
print(f"Nonparabolic barrier mass {mb_np:.4f} m0: J DM "
      f"{dm_change(mb=mb_np):+.1f} %")
print(f"Barrier 10 meV higher: J DM {dm_change(v0=V0+0.01):+.1f} %")
print(f"One monolayer (0.283 nm) thinner: W^2 "
      f"{100*(np.exp(2*slope*0.283)-1):+.1f} %")
for T2_alt in (0.2, 0.8):
    print(f"T2* = {T2_alt} ps: J DM {UNIT*current_dm(W,0,TAU,T2_alt):.1f}, "
          f"J rate {UNIT*current_rates(W,0,TAU,T2_alt):.1f} A/cm2")
distance = B + (L_INJ + L_UP) / 2
charging = (sc.e * N_S * 1e4 / 2 * distance * 1e-9
            / (12.9 * sc.epsilon_0) * 1e3)
print(f"Thin-sheet estimate, outer field fixed, of level shift if half the charge crosses {distance:.0f} nm: "
      f"{charging:.2f} meV")
fermi = N_S * 1e4 * np.pi * sc.hbar**2 / (M_WELL * sc.m_e * sc.e) * 1e3
print(f"Largest subband occupation: {1-np.exp(-fermi/KT):.3f}")
print(f"kT {KT:.2f} meV; splitting/kT {s*1e3/KT:.4f}; "
      f"DM half width/kT {hw_dm*HBAR/KT:.3f}")
attempt = (np.pi * sc.hbar / (2 * M_WELL * sc.m_e * (L_INJ * 1e-9)**2)) * 1e-12
height = (V0 + F * B / 2 - E_mean) * 1e3
print(f"Upper estimate of thermionic escape over {height:.1f} meV / tunnelling flow: "
      f"{attempt*np.exp(-height/KT)/jd:.1e}")
gap3 = (E[2] - E_mean) * 1e3
print(f"Next level {gap3:.1f} meV higher; Boltzmann factor "
      f"{np.exp(-gap3/KT):.1e}")
print("OK")
```

It prints:

```
Barrier height 130 meV; masses 0.067, 0.079 m0
Wells: injector 15.0 nm, upper level 9.0 nm
tau 2.0 ps, T2* 0.4 ps, coherence time 0.3636 ps
Sheet density 3.0e+10 cm^-2, electron temperature 100 K
b nm | field kV/cm | splitting meV | 4W^2 t tp | J rate | J DM A/cm2
   4 |   9.64 |  3.3743 |  19.1129 |  1201.6 |  1141.9
   5 |   9.13 |  2.1014 |   7.4127 |  1201.6 |  1058.8
   6 |   8.64 |  1.3078 |   2.8711 |  1201.6 |   891.2
   7 |   8.19 |  0.8138 |   1.1117 |  1201.6 |   632.6
   8 |   7.77 |  0.5064 |   0.4304 |  1201.6 |   361.6
  10 |   7.06 |  0.1961 |   0.0646 |  1201.6 |    72.9
  12 |   6.46 |  0.0760 |   0.0097 |  1201.6 |    11.5
Barrier at which J DM is half of J rate: 7.11 nm
--- barrier 10 nm ---
Eigenstate weights on upper-level side: 0.499, 0.500
W = 0.1490 1/ps; 2 W tp = 0.1084
Decay of splitting, 8 to 12 nm: 0.4741 1/nm; kappa 0.4704 1/nm
Upper-level share: rate model 0.5000, DM 0.0303
J rate / J DM = 16.485
Mean transit time: DM 65.94 ps, rate model 4.00 ps
Tunnelling part 1/(2 W^2 tp) = 61.94 ps
Half width at half maximum: rate 0.460 meV, DM 1.868 meV
J at 10 meV detuning: rate 2.537, DM 2.457 A/cm2
--- convergence of the 10 nm splitting ---
Mesh 0.1 to 0.05 nm: -0.033 %
Outer barriers 12 to 15 nm: -0.0029 %
--- neglected effects, 10 nm barrier ---
Nonparabolic barrier mass 0.0737 m0: J DM +36.6 %
Barrier 10 meV higher: J DM -31.5 %
One monolayer (0.283 nm) thinner: W^2 +30.8 %
T2* = 0.2 ps: J DM 39.3, J rate 1201.6 A/cm2
T2* = 0.8 ps: J DM 127.2, J rate 1201.6 A/cm2
Thin-sheet estimate, outer field fixed, of level shift if half the charge crosses 22 nm: 4.63 meV
Largest subband occupation: 0.117
kT 8.62 meV; splitting/kT 0.0228; DM half width/kT 0.217
Upper estimate of thermionic escape over 110.2 meV / tunnelling flow: 2.2e-03
Next level 42.6 meV higher; Boltzmann factor 7.1e-03
OK
```
